# Occupation of the End Site in Random Adsorption with Nearest-Neighbour Exclusion: test program

```python
"""
Random sequential adsorption with nearest-neighbour exclusion on a half-line.
Result under test: at jamming the terminal site is occupied with probability
1 - 1/e, a site deep in the chain with probability (1 - exp(-2))/2.
Symbols: k = attempt rate per site, t = time, u = 1 - exp(-k t),
theta_j = occupation of site j (j = 1 is the end), rho = bulk occupation,
q_m(u) = probability that the first site of an m-site side is still empty,
Delta = summed excess occupation per chain end.
Independent road: exact enumeration of adsorption histories, all arrival
orders of a short chain, and a master equation over all configurations.
"""
from itertools import permutations, product
from math import e, exp, factorial, log, pi, sqrt
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import csr_matrix
from scipy.sparse.linalg import expm_multiply


def exclusion_windows(n, reach):
    """Bit masks of the sites that must be empty for adsorption at each site."""
    return [sum(1 << j for j in range(max(0, i - reach), min(n, i + reach + 1)))
            for i in range(n)]


def jammed_profile(n, reach=1, rates=None, slide=0.0):
    """Exact final occupations, summing over all adsorption histories.
    slide: chance that a molecule refused at a site tries a given neighbour."""
    rates = [1.0] * n if rates is None else rates
    window = exclusion_windows(n, reach)
    profile = np.zeros(n)
    layer = {0: 1.0}
    while layer:
        following = {}
        for state, prob in layer.items():
            free = [i for i in range(n) if rates[i] > 0 and not state & window[i]]
            if not free:
                for i in range(n):
                    if state >> i & 1:
                        profile[i] += prob
                continue
            weights = []
            for i in free:
                w = rates[i]
                if slide:
                    for j in (i - 1, i + 1):
                        if 0 <= j < n and state & window[j]:
                            w += slide * rates[j]
                weights.append(w)
            total = sum(weights)
            for i, w in zip(free, weights):
                new = state | 1 << i
                following[new] = following.get(new, 0.0) + prob * w / total
        layer = following
    return profile


def master_equation(n, adsorb, hop=0.0, desorb=0.0):
    """Sparse generator over all allowed configurations, and occupation table."""
    window = exclusion_windows(n, 1)
    states = [s for s in range(1 << n) if not s & (s >> 1)]
    index = {s: a for a, s in enumerate(states)}
    rows, cols, vals = [], [], []

    def add(source, target, rate):
        if rate > 0:
            a, b = index[source], index[target]
            rows.extend([b, a])
            cols.extend([a, a])
            vals.extend([rate, -rate])

    for s in states:
        for i in range(n):
            if s >> i & 1:
                rest = s ^ (1 << i)
                add(s, rest, desorb)
                for j in (i - 1, i + 1):
                    if 0 <= j < n and not rest & window[j]:
                        add(s, rest | 1 << j, hop)
            elif not s & window[i]:
                add(s, s | 1 << i, adsorb[i])
    size = len(states)
    generator = csr_matrix((vals, (rows, cols)), shape=(size, size))
    occupied = np.array([[s >> i & 1 for s in states] for i in range(n)], float)
    return generator, occupied


def side_empty(m):
    return Polynomial([(-1) ** j / factorial(j) for j in range(m + 1)])


def theta_site(j):
    return quad(lambda u: side_empty(j - 1)(u) * exp(-u), 0, 1)[0]


def end_with_rate_factor(s, exposure):
    """End occupation when its attempt rate is s*k; exposure = k*t."""
    return quad(lambda x: s * exp(-s * x) * exp(-(1 - exp(-x))),
                0, exposure, epsabs=1e-11, limit=200)[0]


theta_end = 1 - 1 / e
rho = (1 - exp(-2)) / 2
Delta = (1 - 3 * exp(-2)) / 4

# Jamming: formulas against exact enumeration of histories
n_long = 19
enumerated = jammed_profile(n_long)
middle = enumerated[n_long // 2]
assert abs(enumerated[0] - theta_end) < 1e-11
assert abs(middle - rho) < 1e-7          # finite sides: error below 2/11!
for j in range(1, 7):
    assert abs(enumerated[j - 1] - theta_site(j)) < 1e-10
    deviation = enumerated[j - 1] - rho
    assert deviation * (-1) ** (j - 1) > 0
    assert abs(deviation) < 1 / factorial(j + 1)
assert abs(enumerated[1] - 1 / e) < 1e-10
assert abs(enumerated.sum() - (rho * n_long + 2 * Delta)) < 1e-9
short = jammed_profile(10)
for j in range(10):
    integral = (side_empty(j) * side_empty(9 - j)).integ()
    assert abs(short[j] - (integral(1) - integral(0))) < 1e-12

# Arrival orders: parity rule and distribution of the initial descending run
n_perm = 7
run_counts = np.zeros(n_perm + 1)
for times in permutations(range(n_perm)):
    filled = [False] * (n_perm + 2)
    for i in sorted(range(n_perm), key=lambda a: times[a]):
        if not filled[i] and not filled[i + 2]:
            filled[i + 1] = True
    run = 1
    while run < n_perm and times[run] < times[run - 1]:
        run += 1
    assert filled[1] == (run % 2 == 1)
    run_counts[1:run + 1] += 1
for m in range(1, n_perm + 1):
    assert abs(run_counts[m] / factorial(n_perm) - 1 / factorial(m)) < 1e-12

# Time dependence: formulas against the master equation
n_kin = 16
generator, occupied = master_equation(n_kin, [1.0] * n_kin)
start = np.zeros(generator.shape[0])
start[0] = 1.0
all_empty_masks = [np.all(occupied[:m] == 0, axis=0) for m in range(1, 5)]
for time in (0.3, 1.0, 3.0):
    prob = expm_multiply(generator * time, start)
    u = 1 - exp(-time)
    occ = occupied @ prob
    assert abs(occ[0] - (1 - exp(-u))) < 1e-8
    assert abs(occ[7] - (1 - exp(-2 * u)) / 2) < 5e-6   # sides of 7 and 8 sites
    for m, mask in enumerate(all_empty_masks, start=1):
        assert abs(prob[mask].sum() - exp(-(m - 1) * time - u)) < 1e-8

# Example inputs: rough values for TiCl4 on rutile TiO2(110) rows
site_nm, row_nm, terrace_nm = 0.30, 0.65, 20.0
mass_u, liquid_g_cm3 = 190.0, 1.7
temperature, pressure_torr, sticking = 450.0, 0.1, 0.01
dose_s, purge_s = 0.05, 2.0
hop_eV, desorb_eV, attempt_hz = 1.3, 1.6, 1e13
edge_shift_eV, active = 0.1, 0.8

mass = mass_u * const.atomic_mass
size_nm = (mass / (liquid_g_cm3 * 1e3)) ** (1 / 3) * 1e9
assert site_nm < size_nm < 2 * site_nm and size_nm < row_nm
kT = const.k * temperature
kT_eV = kT / const.e
flux = pressure_torr * const.torr / sqrt(2 * pi * mass * kT)
cell_nm2 = site_nm * row_nm
k_rate = sticking * flux * cell_nm2 * 1e-18
exposure = k_rate * dose_s
u_dose = 1 - exp(-exposure)
end_dose = 1 - exp(-u_dose)
bulk_dose = (1 - exp(-2 * u_dose)) / 2
u_low = 1 - exp(-exposure / 10)
n_terrace = round(terrace_nm / site_nm)
row_number = rho * n_terrace + 2 * Delta

# Missing reactive sites: average over all patterns of inert sites
n_mask = 9
diluted = 0.0
for pattern in product((0.0, 1.0), repeat=n_mask):
    alive = int(sum(pattern))
    weight = active ** alive * (1 - active) ** (n_mask - alive)
    if pattern[0]:
        diluted += weight * jammed_profile(n_mask, rates=pattern)[0]
end_active = 1 - exp(-active)
bulk_active = (1 - exp(-2 * active)) / 2
assert abs(diluted - end_active) < 1e-6  # chain truncated at nine sites
dilute_mid = 0.0
n_mid = 11
for pattern in product((0.0, 1.0), repeat=n_mid):
    if pattern[5]:
        alive = int(sum(pattern))
        weight = active ** alive * (1 - active) ** (n_mid - alive)
        # only the connected active segment around the middle site matters
        left, right = 5, 5
        while left > 0 and pattern[left - 1]:
            left -= 1
        while right < n_mid - 1 and pattern[right + 1]:
            right += 1
        dilute_mid += weight * jammed_profile(right - left + 1)[5 - left]
assert abs(dilute_mid - bulk_active) < 1e-3  # five sites on each side

# Different attempt rate at the step edge
fast = exp(edge_shift_eV / kT_eV)
slow = 1 / fast
edge = {}
for name, s in (("fast", fast), ("slow", slow)):
    edge[name] = (end_with_rate_factor(s, exposure),
                  end_with_rate_factor(s, 40 / min(s, 1)))
    direct = jammed_profile(12, rates=[s] + [1.0] * 11)[0]
    assert abs(direct - edge[name][1]) < 1e-7
    gen_edge, _ = master_equation(n_kin, [s] + [1.0] * (n_kin - 1))
    in_time = occupied[0] @ expm_multiply(gen_edge * exposure, start)
    assert abs(in_time - edge[name][0]) < 1e-7

# Exclusion reaching the second neighbour
side2 = lambda u: exp(-u - (1 - (1 - u) ** 2) / 2)
end_second = quad(side2, 0, 1)[0]
bulk_second = quad(lambda u: side2(u) ** 2, 0, 1)[0]
wide = jammed_profile(21, reach=2)
assert abs(wide[0] - end_second) < 1e-4
assert abs(wide[10] - bulk_second) < 2e-3  # only ten sites on each side

# Refused molecules slide one site left or right, then try once more
sliding = jammed_profile(n_long, slide=0.5)
assert abs(sliding[0] + sliding[1] - 1) < 1e-12

# Hopping and desorption during dose and purge
hop_rate = attempt_hz * exp(-hop_eV / kT_eV)
desorb_rate = attempt_hz * exp(-desorb_eV / kT_eV)
one_hop_eV = kT_eV * log(attempt_hz * (dose_s + purge_s))
gen_dose, _ = master_equation(n_kin, [k_rate] * n_kin, hop_rate, desorb_rate)
gen_purge, _ = master_equation(n_kin, [0.0] * n_kin, hop_rate, desorb_rate)
after_dose = expm_multiply(gen_dose * dose_s, start)
after_purge = expm_multiply(gen_purge * purge_s, after_dose)
mobile_dose = occupied @ after_dose
mobile_purge = occupied @ after_purge
assert abs(mobile_purge[0] - end_dose) < 0.02

print(f"End site, 1-1/e: {theta_end:.6f}")
print(f"End site, enumeration (19 sites): {enumerated[0]:.6f}")
print(f"Bulk, (1-exp(-2))/2: {rho:.6f}")
print(f"Middle site, enumeration: {middle:.6f}")
print(f"Ratio end/bulk: {theta_end / rho:.4f}")
for j in range(2, 7):
    print(f"theta_{j}: {theta_site(j):.6f}")
print(f"Excess per end Delta: {Delta:.6f} molecules")
print(f"Site spacing: {site_nm:.2f} nm; row spacing: {row_nm:.2f} nm")
print(f"Molar mass: {mass_u:.0f} g/mol; liquid: {liquid_g_cm3:.1f} g/cm3")
print(f"Molecular size from liquid density: {size_nm:.3f} nm")
print(f"Temperature: {temperature:.0f} K; kT: {kT_eV:.5f} eV")
print(f"Pressure: {pressure_torr:.1f} Torr; sticking: {sticking:.2f}")
print(f"Flux: {flux * 1e-18:.4g} per nm2 per s")
print(f"Area per site: {cell_nm2:.3f} nm2")
print(f"Attempt rate k: {k_rate:.1f} 1/s")
print(f"Dose: {dose_s:.2f} s; purge: {purge_s:.1f} s")
print(f"Exposure k*t: {exposure:.2f}")
print(f"End shortfall after dose: {theta_end - end_dose:.2e}")
print(f"Bulk shortfall after dose: {rho - bulk_dose:.2e}")
print(f"Sticking/10: end {1 - exp(-u_low):.4f}, "
      f"bulk {(1 - exp(-2 * u_low)) / 2:.4f}")
print(f"Bulk areal density: {rho / cell_nm2:.3f} per nm2")
print(f"Terrace: {terrace_nm:.0f} nm = {n_terrace} sites")
print(f"Molecules per row: {row_number:.3f}")
print(f"Terrace density: {row_number / n_terrace / cell_nm2:.3f} per nm2")
print(f"Gain from both ends, if both are free: {200 * Delta / (rho * n_terrace):.2f} %")
print(f"Reactive fraction {active:.1f}: end {end_active:.4f}, "
      f"bulk {bulk_active:.4f}")
print(f"Edge barrier shift: {edge_shift_eV:.1f} eV; rate factor {fast:.2f}")
print(f"Faster edge: dose {edge['fast'][0]:.4f}, jammed {edge['fast'][1]:.4f}")
print(f"Slower edge: dose {edge['slow'][0]:.4f}, jammed {edge['slow'][1]:.4f}")
print(f"2nd-neighbour exclusion: end {end_second:.4f}, bulk {bulk_second:.4f}")
print(f"One-site sliding: end {sliding[0]:.4f}, "
      f"middle {sliding[n_long // 2]:.4f}")
print(f"Hop barrier: {hop_eV:.1f} eV; desorption: {desorb_eV:.1f} eV")
print(f"Attempt frequency: {attempt_hz:.0e} 1/s")
print(f"Hop rate: {hop_rate:.3e} 1/s; desorption: {desorb_rate:.3e} 1/s")
print(f"Mobile, after dose: end {mobile_dose[0]:.4f}, middle {mobile_dose[7]:.4f}")
print(f"Mobile, after purge: end {mobile_purge[0]:.4f}, "
      f"middle {mobile_purge[7]:.4f}")
print(f"Barrier for one hop in a given direction per dose and purge: {one_hop_eV:.3f} eV")
print("all assertions hold")
```

Output:

```
End site, 1-1/e: 0.632121
End site, enumeration (19 sites): 0.632121
Bulk, (1-exp(-2))/2: 0.432332
Middle site, enumeration: 0.432332
Ratio end/bulk: 1.4621
theta_2: 0.367879
theta_3: 0.448181
theta_4: 0.429193
theta_5: 0.432853
theta_6: 0.432258
Excess per end Delta: 0.148499 molecules
Site spacing: 0.30 nm; row spacing: 0.65 nm
Molar mass: 190 g/mol; liquid: 1.7 g/cm3
Molecular size from liquid density: 0.570 nm
Temperature: 450 K; kT: 0.03878 eV
Pressure: 0.1 Torr; sticking: 0.01
Flux: 1.201e+05 per nm2 per s
Area per site: 0.195 nm2
Attempt rate k: 234.3 1/s
Dose: 0.05 s; purge: 2.0 s
Exposure k*t: 11.71
End shortfall after dose: 3.01e-06
Bulk shortfall after dose: 1.11e-06
Sticking/10: end 0.4984, bulk 0.3742
Bulk areal density: 2.217 per nm2
Terrace: 20 nm = 67 sites
Molecules per row: 29.263
Terrace density: 2.240 per nm2
Gain from both ends, if both are free: 1.03 %
Reactive fraction 0.8: end 0.5507, bulk 0.3991
Edge barrier shift: 0.1 eV; rate factor 13.18
Faster edge: dose 0.9339, jammed 0.9339
Slower edge: dose 0.2511, jammed 0.4024
2nd-neighbour exclusion: end 0.4783, bulk 0.2746
One-site sliding: end 0.6171, middle 0.4383
Hop barrier: 1.3 eV; desorption: 1.6 eV
Attempt frequency: 1e+13 1/s
Hop rate: 2.758e-02 1/s; desorption: 1.204e-05 1/s
Mobile, after dose: end 0.6325, middle 0.4324
Mobile, after purge: end 0.6419, middle 0.4324
Barrier for one hop in a given direction per dose and purge: 1.189 eV
all assertions hold
```
